Why electron velocity peaks at higher field in GaN than GaAs

**Question.** In both GaAs and GaN the electron drift velocity first rises with electric field, passes a maximum and then falls. Why does the maximum lie at a much higher field in GaN? Is it the larger energy separation between the conduction-band valleys, the larger optical-phonon energy, or the way the field heats the electrons?

**Answer.** The field must heat electrons until many of them can enter heavy upper valleys. The valley separation says how much energy they need. The field required depends also on how much energy they lose on the way up, and that loss, per unit length, is far larger in GaN. Its scale contains the phonon energy, the electron mass and the strength of the polar coupling. The separation contributes, but in the model below it does not by itself produce the large difference.

**The common model**

Consider a uniform bulk crystal at 300 K, with a low electron density and a steady field of magnitude F. There is one central valley of mass m and a group of Z equivalent upper valleys of mass m_u, whose minima lie higher by Δ. Energy E always means kinetic energy measured from the minimum of the valley the electron is in. The charge magnitude is e, and distance along the field means distance in the direction of the electric force.

An electron can emit or absorb a polar optical phonon and stay in its valley, or change valley with the help of a phonon. One phonon energy ħω serves for both processes. The phonons stay at the lattice temperature T, so their mean occupation is

n = 1/[exp(ħω/kT) − 1].

Impurities, acoustic phonons, further bands and impact ionization are left out.

**How strongly does a polar phonon act on an electron?**

The coupling follows from dielectric screening. Let M_q be the coupling of an electron to a phonon of wavevector q, before the factors n + 1 for emission and n for absorption. Two fixed electrons a distance vector r apart displace each phonon oscillator. The displacement lowers its energy by |M_q|²|ρ_q|²/(ħω), where ρ_q is the sum of the two phase factors and |ρ_q|² = 2 + 2 cos(q·r). The part that depends on r is

U(r) = −Σ_q [2|M_q|²/(ħω)] cos(q·r).

This must be the change in the Coulomb energy when the lattice is allowed to respond. Without its response the relative permittivity is ε∞; with it, the permittivity is εs. Hence

U(r) = −e²κ/(4π ε0 r),  κ = 1/ε∞ − 1/εs.

In a volume V, the Fourier component of 1/(4πr) is 1/(Vq²). Comparing the two sums gives

|M_q|² = e²ħωκ/(2ε0 V q²).

A large κ means that the ions add much to the screening, and so couple strongly to the electron.

**From the coupling to a scattering rate**

Take first a parabolic central valley, E = ħ²k²/(2m). The golden rule sums over final wavevectors k′. The sum becomes V/(2π)³ times an integral over 2πk′² dk′ dμ, where μ is the cosine of the angle between k and k′. Energy conservation removes the integral over k′ and leaves the factor m/(ħ²k′). With B = n + 1 for emission and B = n for absorption,

W = (2π/ħ) [1/(4π²)] (mk′/ħ²) [e²ħωκ/(2ε0)] B J,

J = ∫ dμ/(k² + k′² − 2kk′μ), from μ = −1 to 1.

The denominator runs from (k + k′)² to (k − k′)², so

J = [1/(kk′)] ln[(k + k′)/|k − k′|].

Inserting J and cancelling k′ gives

W = [e²ωκm/(4π ε0 ħ²k)] B ln[(k + k′)/|k − k′|].

Now set x = E/(ħω). For emission, k and k′ are proportional to √x and √(x − 1). Since

[√x + √(x − 1)][√x − √(x − 1)] = 1,

the ratio inside the logarithm equals [√x + √(x − 1)]². With asinh u = ln[u + √(u² + 1)], the logarithm is therefore 2 asinh√(x − 1). For absorption k′ is proportional to √(x + 1), and the same step gives 2 asinh√x. Thus, for x > 1,

W_em = [e²ωκm/(2π ε0 ħ²k)] (n + 1) asinh√(x − 1),

W_ab = [e²ωκm/(2π ε0 ħ²k)] n asinh√x.

Below x = 1 the electron has too little energy to emit, and W_em is zero.

**What field can overcome the energy loss?**

Each emission removes ħω and each absorption returns it. The mean net loss per length of path is the net power loss divided by the speed ħk/m:

L = ħω(W_em − W_ab)m/(ħk).

Inserting the rates,

L = [e²κm²ω²/(2π ε0 ħ²k²)] [(n + 1) asinh√(x − 1) − n asinh√x].

Since ħ²k²/(2m) = xħω, we have k² = 2mωx/ħ. This removes one factor of m, one of ω and one of 1/ħ, and gives

L = eF0 g(x),

F0 = e m ω κ/(4π ε0 ħ),

g(x) = [(n + 1) asinh√(x − 1) − n asinh√x]/x.

F0 is the loss scale written as a field. At fixed m and κ it is proportional to the phonon energy: a larger quantum takes more energy at each emission. It also grows with mass, because a heavier electron at the same energy is slower and has more final states. It grows with κ because the coupling does.

The shape g explains the heating threshold. Just above x = 1 emission is still weak and g is negative: the electron gains energy from thermal phonons. Then emission grows and g passes through a maximum. Far above it, both inverse hyperbolic sines approach ln(2√x), and the terms in n cancel to leading order:

g(x) ≈ ln(4x)/(2x).

Fast electrons lose less energy per length because they spend less time on each length and because the polar coupling favours small q.

Suppose for a moment that an electron moves straight along the electric force. Its mean energy then changes with distance s as

dE/ds = e[F − F0 g(x)].

If F is below F0 g_max, gain and loss can balance on the rising side of g. That balance is stable: a slightly hotter electron loses more than it gains. On the falling side the balance is unstable. If F exceeds F0 g_max there is no balance, and the electron runs away to higher energy until something else stops it, here transfer to the upper valleys.

This gives a scale and not the peak field itself. Scattering bends the path, so an electron gains less than eF per length of path, which raises the field needed. Phonon emission is also random, and an electron that happens to emit late can pass the maximum of g at a lower field.

**Why does heating finally reduce the velocity?**

An intervalley phonon shifts the electron energy by D times the lattice displacement, where D is the deformation field. The squared displacement amplitude of one mode is ħ/(2ρωV), with ρ the mass density. The golden rule then gives, for transfer out of the central valley,

W_cu = (2π/ħ) [ħD²/(2ρω)] Z N_u(E′) B = πD²Z N_u(E′)B/(ρω),

N_u(E′) = (2m_u)^(3/2) √E′/(4π²ħ³).

N_u is the density of states of one valley per volume and per spin, since this scattering preserves spin. The final energy is E′ = E − Δ − ħω for emission and E − Δ + ħω for absorption. Transfer thus begins at E = Δ − ħω by absorption and at Δ + ħω by emission. For the return, Z N_u is replaced by the central-valley density of states and the sign of Δ is reversed.

Heavy and numerous upper valleys offer many states. In equilibrium, with parabolic valleys, integrating each density of states times exp(−E/kT) gives the population ratio

N_upper/N_central = Z(m_u/m)^(3/2) exp(−Δ/kT).

In a strong field the distribution is not thermal, so this ratio is a check on the scattering rates and not a high-field formula.

Let f be the upper-valley fraction, and v_c and v_u the mean velocities in the two kinds of valley. Then

v = (1 − f)v_c + f v_u.

Differentiating with respect to F and setting dv/dF = 0 gives the condition at the maximum:

(1 − f) dv_c/dF + f dv_u/dF = (v_c − v_u) df/dF.

The left side is the gain from faster motion within the valleys. The right side is the loss from moving electrons into slower valleys. The peak therefore need not wait until most electrons have transferred.

**How are the competing effects solved together?**

The velocity curves come from a Monte Carlo solution of the Boltzmann equation: electrons accelerate freely between random scattering events drawn from the rates above. During free flight, the work done by the field equals the gain in band energy. Dividing the total gain in flight by eF and by the total time gives the drift velocity.

At high energy the central band is no longer parabolic, so the simulation uses

E(1 + aE) = ħ²k²/(2m).

Differentiation gives the speed ħk/[m(1 + 2aE)], and the density of final states gains the corresponding factor 1 + 2aE′. Polar scattering within this valley is also multiplied by the squared overlap of the initial and final band states. In the model, the squared amplitude of the s-like part is (1 + aE)/(1 + 2aE), and the rest is p-like and directed along k. The upper valleys stay parabolic. The formula for g belongs to the parabolic limit and serves as a guide.

Two tests bear on these rates. The formula for L agreed with direct angular integration at three energies in each parameter set, to one part in a million. At zero field, in a parabolic test case with a separation of three phonon energies, all electrons started in the central valley. The simulation gave an upper-valley fraction of 0.348, against 0.352 from the thermal ratio.

**What do the numbers say?**

The inputs are rough rounded values of GaAs and GaN size, not fits to measurements:

GaAs set: m = 0.07 m0, ħω = 0.036 eV, Δ = 0.3 eV, κ = 0.0140.

GaN set: m = 0.20 m0, ħω = 0.090 eV, Δ = 1.5 eV, κ = 0.0776.

The sets also differ in the upper-valley mass (0.3 m0 and 1.0 m0), the number of upper valleys (4 and 6) and the band parameter a (0.6 and 0.2 per eV), in the order GaAs, GaN. Both sets use the same deformation field, D = 10⁹ eV/cm, and the same mass density, ρ = 6000 kg/m³.

The loss scales are F0 = 6.66 kV/cm and 264 kV/cm. Their ratio is the product of the mass, phonon-energy and coupling ratios:

2.857 × 2.500 × 5.546 = 39.6.

The phonon energy thus supplies a factor of 2.5 directly. The coupling supplies the largest factor.

The maximum of g is 0.397 at x = 2.02 in the GaAs set and 0.442 at x = 1.75 in the GaN set. The straight-path runaway fields are therefore

GaAs set: 0.397 × 6.66 kV/cm = 2.64 kV/cm,

GaN set: 0.442 × 264 kV/cm = 117 kV/cm.

The full simulation puts the velocity peaks at about 3.9 kV/cm and 126 kV/cm, a ratio of about 32. In units of their own F0 the two peaks lie close together, at 0.59 and 0.48. Most of the difference between the materials is thus contained in F0. The peak fields were interpolated between grid fields that differ by a factor of 1.28, so a difference of that size between two of them is barely resolved. On a finer field grid with longer runs the GaAs-set peak stays at 3.9 kV/cm and the GaN-set peak moves to about 131 kV/cm (0.50 F0); the peak fields with one parameter replaced, quoted below, move by up to about 10%, mostly upward.

The heating balance shows the same contrast. In steady state the mean power from the field, eFv, must go to the phonons. At the grid points of highest velocity,

GaAs set: 3.57 kV/cm × 1.94 × 10⁷ cm/s gives 0.069 eV per picosecond,

GaN set: 142 kV/cm × 2.87 × 10⁷ cm/s gives 4.1 eV per picosecond.

Dividing by the phonon energies, an electron emits a net 1.9 phonons per picosecond in the first case and about 45 in the second. The counted phonon energy agreed with the field work to better than 1% in both.

Despite the much larger power, the GaN-set electrons are not extremely hot at the peak. Their mean kinetic energy is 0.27 eV, about 3.0 phonon energies; in the GaAs set it is 0.089 eV, about 2.5 phonon energies. Both means lie well below the valley separation. It is the energetic part of the distribution that transfers.

**Is transfer really what makes the velocity fall?**

At the GaN-set peak, 10% of the electrons are in upper valleys; at twice that field, 61% are. The mean velocity of those in the central valley rises meanwhile from 3.1 to 3.5 × 10⁷ cm/s, yet the total falls from 2.8 to 1.85 × 10⁷ cm/s. The central-valley contribution changes from

0.90 × 3.08 = 2.8 to 0.39 × 3.52 = 1.4,

in units of 10⁷ cm/s. The rest is the upper-valley contribution, which rises but does not make up the loss. Between these two fields the fall thus comes from the change of population, not from slower motion within the central valley. The GaAs set behaves likewise: the upper fraction rises from 14% to 50%, the central velocity from 2.2 to 2.5 × 10⁷ cm/s, and the total falls from 1.9 to 1.4 × 10⁷ cm/s.

**How much is due to the valley separation?**

One parameter at a time can be changed while the others stay fixed. Starting from the GaN-set peak at 126 kV/cm, GaAs-set values give these peak fields:

Separation Δ replaced: 62 kV/cm.

Phonon energy replaced: 62 kV/cm.

Central mass replaced: 34 kV/cm.

Polar coupling κ replaced: 27 kV/cm.

The separation matters: reducing it from 1.5 to 0.3 eV halves the peak field. But 62 kV/cm is still about 16 times the GaAs-set value. Conversely, giving the GaAs set the large separation moves its peak only from 3.9 to 5.0 kV/cm, a shift of about one grid step. In this last case only a few percent of the electrons are in upper valleys at any moment near the peak, and the mean velocity within the central valley itself falls. Transfer still acts: electrons that reach the threshold leave and soon return with a random direction, and well above the peak this removes most of the momentum lost by central-valley electrons. A large separation without strong phonon loss does not produce a GaN-like peak field.

The loss function suggests why. At E = Δ the GaN set has x = 16.7, and the high-energy form gives g ≈ ln(66.7)/33.3 = 0.13, well below the maximum of 0.44. In this parabolic estimate, the hardest part of the climb comes near 0.16 eV, long before the upper valleys. With the nonparabolic band and overlap used in the simulation the loss at E = Δ is larger, about 0.21 in units of eF0, but still about half the maximum. Once past it, an electron needs more distance to reach a higher valley, but not a field that grows in proportion to Δ.

With the small separation, Δ is only 3.3 phonon energies in the GaN set, and the peak lies near a quarter of F0 (0.23 on the coarse grid, about 0.26 on a finer one), below the straight-path runaway field. Transfer begins at Δ − ħω, or x = 2.3, which is beyond the maximum of g. At such a field the mean loss near that maximum exceeds the gain, even on a straight path. Electrons that start below the maximum must therefore pass it through fluctuations, such as late phonon emission, and not through a general runaway.

The replacement factors should not be multiplied to recover the full ratio. Changing ω also changes the phonon occupation and the intervalley rates; changing m also changes the ratio of the valleys' densities of states. The effect of Δ also depends on the other parameters: exchanging 0.3 and 1.5 eV changes the peak field by a factor of about 2 in the GaN set and 1.3 in the GaAs set.

**Where does this explanation stop?**

The argument needs polar phonons to dominate the energy loss, and upper valleys that are slower and rich in states. If electrons moved as fast in the upper valleys as in the central one, transfer would cost no velocity and the right side of the condition for the maximum would be zero. A peak would then require slower motion within the valleys themselves. If phonons were emitted faster than they decay, n would rise above its thermal value and both heating and momentum loss would change. In a short device an electron may cross before it has made enough collisions to reach the steady state, so a steady velocity curve does not describe its transit.

The values 3.9 and 126 kV/cm belong to the rounded parameters and the simplified bands. Other upper-valley masses, deformation fields or band shapes would shift them. In the central band used here the speed rises steadily with energy, whereas a real band bends over at high energy and can slow electrons without any transfer; the valley separation of real GaN is also not well established. The model therefore does not settle which mechanism makes the velocity fall in real GaN. Within this model, GaN peaks at higher field chiefly because its electrons must be driven through a much stronger polar-phonon loss; with the other GaN-set parameters fixed, the larger valley separation contributes a factor of about 2. The full velocity curves are in the numerical output below.

Computed results

```
T = 300 K, kT = 0.02585 eV, density = 6000 kg/m^3
intervalley deformation field = 1.0e+09 eV/cm
GaAs set: m = 0.07 m0, upper mass = 0.3 m0, a = 0.6 /eV, Z = 4
  phonon = 0.036 eV, gap = 0.3 eV, gap/phonon = 8.33
  eps_inf = 11.0, eps_static = 13.0, kappa = 0.01399, n = 0.3306
  F0 = 6.66 kV/cm, g_max = 0.3969 at x = 2.019, F0*g_max = 2.64 kV/cm
GaN set: m = 0.2 m0, upper mass = 1.0 m0, a = 0.2 /eV, Z = 6
  phonon = 0.09 eV, gap = 1.5 eV, gap/phonon = 16.67
  eps_inf = 5.3, eps_static = 9.0, kappa = 0.07757, n = 0.0317
  F0 = 263.85 kV/cm, g_max = 0.4421 at x = 1.752, F0*g_max = 116.64 kV/cm
F0 ratio GaN/GaAs and its factors (mass, phonon, kappa): 39.62; 2.857, 2.500, 5.546
zero field: upper fraction 0.3482 (thermal 0.3524), mean energy 0.03864 eV (thermal 0.03878 eV)
F/F0 | F (kV/cm), v (1e7 cm/s): GaAs set | GaN set
  0.120 | 0.80, 0.62 | 31.7, 1.83
  0.154 | 1.03, 0.83 | 40.6, 1.98
  0.198 | 1.32, 0.96 | 52.2, 2.12
  0.254 | 1.69, 1.22 | 67.0, 2.26
  0.326 | 2.17, 1.48 | 85.9, 2.46
  0.418 | 2.78, 1.75 | 110.3, 2.77
  0.537 | 3.57, 1.94 | 141.6, 2.87
  0.689 | 4.59, 1.92 | 181.7, 2.41
  0.884 | 5.89, 1.71 | 233.3, 1.94
  1.135 | 7.56, 1.43 | 299.4, 1.65
  1.457 | 9.70, 1.23 | 384.4, 1.48
  1.870 | 12.45, 1.12 | 493.3, 1.42
  2.400 | 15.98, 1.08 | 633.2, 1.41
ratio of neighbouring grid fields = 1.284
GaAs set: highest v = 1.94 +- 0.03 (1e7 cm/s), phonon energy/field work = 1.0067
  at 1 x peak field: v = 1.93, central v = 2.23 (1e7 cm/s), upper fraction = 0.143, mean kinetic energy = 0.089 eV
  at 2 x peak field: v = 1.40, central v = 2.49 (1e7 cm/s), upper fraction = 0.501, mean kinetic energy = 0.115 eV
GaN set: highest v = 2.87 +- 0.03 (1e7 cm/s), phonon energy/field work = 0.9958
  at 1 x peak field: v = 2.82, central v = 3.08 (1e7 cm/s), upper fraction = 0.099, mean kinetic energy = 0.266 eV
  at 2 x peak field: v = 1.85, central v = 3.52 (1e7 cm/s), upper fraction = 0.611, mean kinetic energy = 0.409 eV
Peak fields (kV/cm), and in units of each case's F0:
  GaAs set: 3.9, 0.59
  GaN set: 126.1, 0.48
  GaN set, small gap: 61.7, 0.23
  GaN set, small phonon energy: 62.4, 0.59
  GaN set, small central mass: 34.2, 0.37
  GaN set, small polar coupling: 26.8, 0.56
  GaAs set, large gap: 5.0, 0.75
peak-field ratio GaN set/GaAs set = 32.0
```
